\appendix
\section{Acoustoelectric attenuation, dispersion and gain in a piezoelectric semiconductor}

\subsection{Premises and conventions}

A longitudinal plane wave travels along $+x$, taken parallel to the hexagonal axis of an $n$-type wurtzite crystal. The displacement is $u(x,t)$, the strain is $S=\partial u/\partial x$, and $T$, $E$ and $\mathcal{D}$ are the $x$ components of stress, electric field and electric displacement. The premises are as follows.

\begin{enumerate}
\item The crystal is linear and has no elastic loss of its own:
\begin{equation}
T=cS-eE,\qquad \mathcal{D}=eS+\varepsilon E ,
\label{eq:piezo}
\end{equation}
with stiffness $c$ at constant field, piezoelectric constant $e$ and absolute permittivity $\varepsilon$ at constant strain.
\item The electrons have charge $-q$, mobility $\mu$ and diffusion coefficient $D$. All of them are mobile, and their mean density $n_0$ is neutralised by fixed donors.
\item The mean free path $\ell$ and the relaxation time $\tau$ satisfy $k\ell\ll1$ and $\omega\tau\ll1$, where $k$ is the wavenumber and $\omega$ the angular frequency. The current then follows the local drift-diffusion law.
\item The wave is weak, so products of wave amplitudes are dropped.
\end{enumerate}

A uniform field $E_0$ gives the electrons the drift velocity $v_d=-\mu E_0$, which is positive along $+x$. Wave quantities carry the index 1 and vary as $\exp[i(kx-\omega t)]$ with $\omega>0$. For real $\omega$ the amplitude therefore varies as $\exp(-\alpha x)$ with $\alpha=\mathrm{Im}\,k$. Positive $\alpha$ means attenuation, and the intensity coefficient is $2\alpha$. The abbreviations are
\begin{equation}
\sigma=qn_0\mu,\quad \omega_c=\frac{\sigma}{\varepsilon},\quad v_0=\sqrt{\frac{c}{\rho}},\quad \omega_D=\frac{v_0^2}{D},\quad K^2=\frac{e^2}{c\,\varepsilon},
\label{eq:defs}
\end{equation}
where $\rho$ is the mass density.

\subsection{Response of the electrons}

The current density is $J=qn\mu E+qD\,\partial n/\partial x$. Its linear part is
\begin{equation}
J_1=\sigma E_1-v_d\,qn_1+ikD\,qn_1 .
\label{eq:current}
\end{equation}
Gauss's law, $\partial \mathcal{D}_1/\partial x=-qn_1$, and charge conservation, $\partial J_1/\partial x=q\,\partial n_1/\partial t$, become
\begin{equation}
qn_1=-ik\mathcal{D}_1,\qquad J_1=-\frac{\omega}{k}\,qn_1=i\omega \mathcal{D}_1 .
\label{eq:gauss}
\end{equation}
Inserting (\ref{eq:gauss}) into (\ref{eq:current}) and collecting the terms in $\mathcal{D}_1$ gives
\begin{equation}
\sigma E_1=i\,\Omega\,\mathcal{D}_1,\qquad \Omega=\omega-kv_d+ik^2D .
\label{eq:omega}
\end{equation}
Hence $\mathcal{D}_1=-i\sigma E_1/\Omega$. Equating this to $eS_1+\varepsilon E_1$ from (\ref{eq:piezo}) and solving for the field yields
\begin{equation}
E_1=-\frac{e}{\varepsilon}\,\chi\,S_1,\qquad \chi=\frac{\Omega}{\Omega+i\omega_c}.
\label{eq:field}
\end{equation}

\subsection{Dispersion relation}

With (\ref{eq:field}) the stress is $T_1=c(1+K^2\chi)S_1$. Newton's law, $\rho\,\partial^2u/\partial t^2=\partial T_1/\partial x$, then requires
\begin{equation}
\omega^2=v_0^2k^2\,(1+K^2\chi).
\label{eq:disp}
\end{equation}
In terms of the scaled wavenumber $\kappa=kv_0/\omega$ this reads
\begin{equation}
\kappa^2\,[1+K^2\chi(\kappa)]=1,\qquad
\chi(\kappa)=\frac{1-\kappa v_d/v_0+i\kappa^2\omega/\omega_D}{1-\kappa v_d/v_0+i\kappa^2\omega/\omega_D+i\omega_c/\omega}.
\label{eq:kappa}
\end{equation}

Now let $K^2\ll1$, and expand to first order in $K^2$ with $v_d/v_0$, $\omega_c/\omega$ and $\omega/\omega_D$ held fixed. At $K^2=0$ the forward acoustic wave has $\kappa=1$. There the denominator of $\chi$ has the positive imaginary part
\begin{equation}
b=\frac{\omega_c}{\omega}+\frac{\omega}{\omega_D},
\label{eq:b}
\end{equation}
so $\chi$ is analytic near $\kappa=1$. The derivative of $\kappa^2$ at that point is 2, not zero, and the implicit function theorem gives one branch $\kappa(K^2)$ that starts from 1. Differentiating (\ref{eq:kappa}) at $K^2=0$ gives $2\kappa'+\chi(1)=0$, hence
\begin{equation}
k=\frac{\omega}{v_0}\left[1-\frac{K^2}{2}\,\chi(1)\right].
\label{eq:first}
\end{equation}
With $g=1-v_d/v_0$, multiplication by the complex conjugate of the denominator separates the two parts:
\begin{equation}
\chi(1)=\frac{g+i\omega/\omega_D}{g+ib}
=\frac{g^2+b\,\omega/\omega_D-i\,g\,\omega_c/\omega}{g^2+b^2}.
\label{eq:parts}
\end{equation}

\subsection{Attenuation, gain and velocity}

The imaginary part of (\ref{eq:first}) is the amplitude attenuation coefficient
\begin{equation}
\alpha=\frac{K^2}{2}\,\frac{\omega_c}{v_0}\,
\frac{g}{g^2+\left(\omega_c/\omega+\omega/\omega_D\right)^2}.
\label{eq:alpha}
\end{equation}
The real part gives the phase velocity $v=\omega/\mathrm{Re}\,k$, to the same order:
\begin{equation}
v=v_0\left[1+\frac{K^2}{2}\,\frac{g^2+b\,\omega/\omega_D}{g^2+b^2}\right].
\label{eq:velocity}
\end{equation}
Since $0<\omega/\omega_D<b$, the fraction in (\ref{eq:velocity}) lies between 0 and 1. It tends to 0 for $\omega\to0$ and to 1 for $\omega\to\infty$. The velocity therefore moves between $v_0$, where the electrons screen the piezoelectric field, and $v_0(1+K^2/2)$, where they do not.

\paragraph{Threshold.} The sign of $\alpha$ is that of $g$, so to this order the wave gains amplitude when $v_d>v_0$. Relation (\ref{eq:disp}) also fixes the threshold without the expansion. For real $k$ and $\omega$,
\begin{equation}
\mathrm{Im}\,\chi=-\frac{\omega_c\,(\omega-kv_d)}{(\omega-kv_d)^2+(k^2D+\omega_c)^2},
\label{eq:threshold}
\end{equation}
and a wave of constant amplitude needs $\mathrm{Im}\,\chi=0$, that is $v_d=\omega/k$. At threshold the drift velocity equals the phase velocity of the wave itself. Replacing $v_0$ by $v$ in $g$ changes $g$ by a term of order $K^2$, and $\alpha$ by a term of order $K^4$.

\paragraph{Growth in time.} Solving (\ref{eq:disp}) for $\omega$ at real $k$ gives $\omega=v_0k(1+K^2\chi/2)$ to first order, hence $\mathrm{Im}\,\omega=-v_0\alpha$. A negative $\alpha$ thus belongs to a wave that also grows in time, which identifies it as amplification.

\paragraph{Best frequency.} The identity
\begin{equation}
b=2\sqrt{\frac{\omega_c}{\omega_D}}+\left(\sqrt{\frac{\omega_c}{\omega}}-\sqrt{\frac{\omega}{\omega_D}}\right)^2
\label{eq:bmin}
\end{equation}
shows that $b$ is smallest at $\omega=\omega_m=\sqrt{\omega_c\omega_D}$. At fixed $v_d\neq v_0$ the magnitude $|\alpha|$ falls as $b$ rises, so attenuation and gain both peak at $\omega_m$.

\paragraph{Best drift velocity.} At fixed $b$,
\begin{equation}
\frac{1}{2b}-\frac{|g|}{g^2+b^2}=\frac{(|g|-b)^2}{2b\,(g^2+b^2)}\ge0 ,
\label{eq:gopt}
\end{equation}
so the gain is largest at $g=-b$. Together with $\omega=\omega_m$ this gives the largest gain over frequency and drift velocity,
\begin{equation}
|\alpha|_{\max}=\frac{K^2\omega_m}{8v_0}\quad\mbox{at}\quad
v_d=v_0\left(1+2\sqrt{\frac{\omega_c}{\omega_D}}\right).
\label{eq:max}
\end{equation}

\subsection{Numerical illustration: a model CdSe crystal}

The compiled lattice constants of wurtzite CdSe are $a=4.2985$ and $c_{\mathrm{h}}=7.0152$ \AA\ (PVEducation). The cell, of volume $\sqrt3\,a^2c_{\mathrm{h}}/2$, holds two formula units. With atomic masses of 112.414 amu for Cd and 78.971 amu for Se the density is $\rho=5660$ kg\,m$^{-3}$. The compiled static dielectric constant is 9.5 at 300 K (Rakita 2019). Its direction is not given, and the model assumes that it applies along the axis at constant strain.

The other parameters are assumed: $c=80$ GPa, $e=0.35$ C\,m$^{-2}$, $\sigma=0.1$ S\,m$^{-1}$, $\mu=600$ cm$^2$\,V$^{-1}$\,s$^{-1}$ and an effective mass of 0.13 electron masses. The electrons are taken as nondegenerate and at the lattice temperature of 300 K, so that $D=\mu k_BT/q$. The results below are those of this model. Definitions (\ref{eq:defs}) give
\begin{equation}
v_0=3760\ \mathrm{m\,s^{-1}},\quad K^2=0.0182,\quad
\omega_c=1.19\ \mathrm{ns^{-1}},\quad \omega_D=9.11\ \mathrm{ns^{-1}} .
\end{equation}
The best frequency is $\omega_m/2\pi=0.524$ GHz. With $\tau=m^*\mu/q$ and $\ell=\tau\sqrt{3k_BT/m^*}$, where $m^*$ is the effective mass, the premises on locality hold at this frequency: $\omega_m\ell/v_0=0.013$ and $\omega_m\tau=1.5 \times 10^{-4}$.

Without a drift field, $g=1$ and (\ref{eq:alpha}) gives an attenuation of $\alpha=18.9$ cm$^{-1}$ at $\omega_m$. A field of 900 V\,cm$^{-1}$ along $-x$ gives $v_d=5400$ m\,s$^{-1}$ and $g=-0.437$. At the same frequency,
\begin{equation}
\alpha=-17.6\ \mathrm{cm^{-1}},\qquad v=3781\ \mathrm{m\,s^{-1}} .
\end{equation}
Over a path of 1 mm the amplitude grows by the factor $\exp(-\alpha L)=5.83$.

Relation (\ref{eq:kappa}) can also be solved without the expansion in $K^2$, by iterating $\kappa\to[1+K^2\chi(\kappa)]^{-1/2}$ from $\kappa=1$. Four steps give $\mathrm{Im}\,k=-17.2$ cm$^{-1}$, which agrees with the first-order value to within one twentieth.

By (\ref{eq:max}) the largest gain of the model is 19.9 cm$^{-1}$, reached at a drift velocity of 6470 m\,s$^{-1}$.